\paragraph{The lines under comment.}
In a graphene channel in a perpendicular magnetic field $B$, the electrons of the Dirac model have the energies
\begin{equation}
E_N=\operatorname{sgn}(N)\,v\sqrt{2e\hbar B|N|},\qquad N=0,\pm1,\pm2,\dots,
\label{eq:spectrum}
\end{equation}
with $\operatorname{sgn}(0)=0$. At zero temperature, with the chemical potential $\mu$ between $E_N$ and $E_{N+1}$, the Hall conductivity is
\begin{equation}
\sigma_H=\frac{4e^2}{h}\left(N+\frac12\right).
\label{eq:hall}
\end{equation}
The comments below derive both lines.

\paragraph{On the premises and signs.}
The electron charge is $-e$ with $e>0$. The magnetic field is $B\hat z$ with $B>0$, the electric field is $\mathcal E\hat x$, and $\sigma_H$ means $\sigma_{yx}=j_y/\mathcal E$ to first order in $\mathcal E$. Rotation symmetry of the model gives $\sigma_{xy}=-\sigma_{yx}$, so $\sigma_{xy}=-\sigma_H$ here. The mirror $y\to-y$ reverses $B$ and $j_y$ and keeps $\mathcal E$. With the magnetic field along $-\hat z$, therefore, $\sigma_{xy}$ equals the right side of \eqref{eq:hall}.

The electrons are independent, the sheet is clean, and Zeeman and valley splittings are set to zero. In the first valley the amplitudes $(\psi_A,\psi_B)$ on the two sublattices obey
\begin{equation}
H=v(\sigma_x\Pi_x+\sigma_y\Pi_y),\qquad \boldsymbol\Pi=\mathbf p+e\mathbf A,
\label{eq:dirac}
\end{equation}
where $\sigma_x,\sigma_y$ are Pauli matrices and $v$ is the Dirac velocity, written $v_F$ in the common notation.

\paragraph{On ``the momenta become ladder operators''.}
The sign of the charge decides which combination lowers. From $[p_x,A_y]=-i\hbar\,\partial_xA_y$ and $[A_x,p_y]=i\hbar\,\partial_yA_x$,
\begin{equation}
[\Pi_x,\Pi_y]=-i\hbar e(\partial_xA_y-\partial_yA_x)=-i\hbar eB .
\end{equation}
Define the magnetic length $\ell=\sqrt{\hbar/(eB)}$ and
\begin{equation}
a=\frac{\ell}{\sqrt2\,\hbar}(\Pi_x-i\Pi_y).
\end{equation}
Then
\begin{equation}
[a,a^\dagger]=\frac{\ell^2}{2\hbar^2}\,2i[\Pi_x,\Pi_y]=\frac{\ell^2eB}{\hbar}=1 .
\end{equation}
The off-diagonal entries of \eqref{eq:dirac} are $v(\Pi_x\mp i\Pi_y)$, hence
\begin{equation}
H=\varepsilon\begin{pmatrix}0&a\\a^\dagger&0\end{pmatrix},\qquad
\varepsilon=\frac{\sqrt2\,\hbar v}{\ell}=v\sqrt{2e\hbar B}.
\label{eq:ladder}
\end{equation}

\paragraph{On ``each level holds $eB/h$ states per area''.}
Take $\mathbf A=(0,Bx,0)$ and $\psi=e^{iky}\chi(x)$. Then $\Pi_x=p_x$ and
\begin{equation}
\Pi_y=\hbar k+eBx=eBx',\qquad x'=x+k\ell^2 .
\label{eq:shift}
\end{equation}
The wave number enters through the centre $x=-k\ell^2$ alone. For a sheet of sides $L_x,L_y$, periodic in $y$, neighbouring values of $k$ differ by $2\pi/L_y$, and neighbouring centres by $2\pi\ell^2/L_y$. With $L_x\gg\ell$ and edge states left out, one level contains
\begin{equation}
\frac{L_xL_y}{2\pi\ell^2}=\frac{eB}{h}L_xL_y
\label{eq:count}
\end{equation}
states for each valley and spin.

\paragraph{On ``the energies are square roots, with both signs''.}
Squaring $H$ gives $E^2$ but leaves open which signs occur. A basis settles this. At fixed $k$, the equation $a\phi=0$ reads $(\partial_{x'}+x'/\ell^2)\phi=0$, and its solution is the Gaussian $|0\rangle\propto e^{-x'^2/2\ell^2}$. Repeated action of $a^\dagger$ produces the complete set of oscillator states $|n\rangle$, $n=0,1,2,\dots$, with $a|n\rangle=\sqrt n\,|n-1\rangle$.

For each $n\ge1$, $H$ maps the two spinors $(|n-1\rangle,0)$ and $(0,|n\rangle)$ into each other:
\begin{equation}
H\to\varepsilon\sqrt n\begin{pmatrix}0&1\\1&0\end{pmatrix}.
\end{equation}
Its eigenvalues are $s\varepsilon\sqrt n$ with $s=\pm1$, and the level $N=sn$ has the state
\begin{equation}
|N\rangle\!\rangle=\frac1{\sqrt2}\begin{pmatrix}s\,|n-1\rangle\\|n\rangle\end{pmatrix}.
\label{eq:states}
\end{equation}
These pairs use every basis spinor except $(0,|0\rangle)$, which $H$ sends to zero. The list is complete, and \eqref{eq:spectrum} follows.

\paragraph{On ``the zero level is a single level''.}
Every other value of $|N|$ comes with two energies; zero comes with one state for each $k$. A second zero state would need $a^\dagger\psi_A=0$ with $\psi_A\ne0$. The solution of that equation is $e^{+x'^2/2\ell^2}$, which cannot be normalised. The zero level therefore has the same number of states \eqref{eq:count} as any other level.

\paragraph{On the factor 4.}
The second valley has $H'=v(-\sigma_x\Pi_x+\sigma_y\Pi_y)$ in the same sublattice order. Since $\sigma_y\sigma_x\sigma_y=-\sigma_x$,
\begin{equation}
H'=\sigma_yH\sigma_y .
\end{equation}
The spectra agree. The same transformation leaves $x$ and the velocity operator $v\sigma_y$ unchanged, so the Hall responses agree too. Two valleys and two spins multiply the result for one valley and one spin by 4.

\paragraph{On ``each electron drifts with $\mathcal E/B$''.}
The drift can be obtained without the perturbed wave function. The electric field adds the potential energy $e\mathcal Ex=e\mathcal Ex'-e\mathcal Ek\ell^2$. Written in $x'$, the Hamiltonian at fixed $k$ depends on $k$ through the last constant alone, so its eigenvalues are
\begin{equation}
W_N(k)=W_N(0)-e\mathcal E\ell^2k .
\end{equation}
Written in $x$, it has the derivative $\partial H/\partial k=\hbar v\sigma_y$, which is $\hbar$ times the velocity operator $(i/\hbar)[H,y]=v\sigma_y$. The Hellmann--Feynman theorem then gives
\begin{equation}
\langle v\sigma_y\rangle=\frac1\hbar\frac{\partial W_N}{\partial k}=-\frac{e\mathcal E\ell^2}{\hbar}=-\frac{\mathcal E}{B}
\label{eq:drift}
\end{equation}
for every level, of positive, negative or zero energy. One filled level contributes
\begin{equation}
j_y=(-e)\,\frac{eB}{h}\left(-\frac{\mathcal E}{B}\right)=\frac{e^2}{h}\,\mathcal E .
\end{equation}
This explains the height of a step. It does not yet give the value of a plateau, because infinitely many levels of negative energy are filled and their sum diverges.

\paragraph{On the drift as a sum over neighbouring levels.}
To control that sum, resolve \eqref{eq:drift} into the levels that the field mixes. At fixed $k$ the levels are non-degenerate, and first-order perturbation theory gives level $N$ the velocity $\sum_Mu_{NM}$ with
\begin{equation}
u_{NM}=2\operatorname{Re}\frac{\langle\!\langle N|v\sigma_y|M\rangle\!\rangle\langle\!\langle M|e\mathcal Ex'|N\rangle\!\rangle}{E_N-E_M}=-u_{MN}.
\label{eq:pair}
\end{equation}
Exchange of $N$ and $M$ conjugates the numerator and reverses the denominator, which proves the antisymmetry. From $x'=\Pi_y/(eB)=(i\ell/\sqrt2)(a-a^\dagger)$, the field connects levels whose $|N|$ differ by 1.

For $N=sn$ with $n\ge1$ and $M=t(n+1)$ with $t=\pm1$, the states \eqref{eq:states} give
\begin{align}
\langle\!\langle M|\sigma_y|N\rangle\!\rangle&=-\frac{it}{2},\\
\langle\!\langle M|x'|N\rangle\!\rangle&=-\frac{i\ell}{2\sqrt2}\left(\sqrt{n+1}+st\sqrt n\right).
\end{align}
Insert these into \eqref{eq:pair} with $E_N-E_M=\varepsilon(s\sqrt n-t\sqrt{n+1})$. The prefactor is $e\mathcal E\ell^2/(4\hbar)=\mathcal E/(4B)$, and the remaining ratio simplifies because $(\sqrt{n+1}+st\sqrt n)(\sqrt{n+1}-st\sqrt n)=1$:
\begin{equation}
u_{NM}=-\frac{\mathcal E}{4B}\left(\sqrt{n+1}+st\sqrt n\right)^2 .
\label{eq:link}
\end{equation}
The sum over $t=\pm1$ is
\begin{equation}
\sum_{|M|=n+1}u_{NM}=-\left(n+\frac12\right)\frac{\mathcal E}{B}.
\end{equation}
The zero level has no factor $1/\sqrt2$ in its state. Its matrix elements to $M=t$ are $-it/\sqrt2$ for $\sigma_y$ and $-i\ell/2$ for $x'$, so each of its two neighbours contributes $-\mathcal E/(2B)$.

The links to lower $|M|$ follow from antisymmetry. For $n\ge2$ they are $+(\mathcal E/4B)(\sqrt n+st\sqrt{n-1})^2$ with $t=\pm1$; for $n=1$ there is one link, $+\mathcal E/(2B)$. In both cases
\begin{equation}
\sum_{|M|=n-1}u_{NM}=+\left(n-\frac12\right)\frac{\mathcal E}{B}.
\label{eq:down}
\end{equation}
The upward and downward sums add to $-\mathcal E/B$, in agreement with \eqref{eq:drift}.

\paragraph{On the one half.}
Keep the levels $-\Lambda,\dots,\Lambda$ and fill those from $-\Lambda$ to $N$, where $-\Lambda\le N<\Lambda$. A level with $|M|<\Lambda$ has all its neighbours and drifts with $-\mathcal E/B$. The lowest level has lost its neighbours at $|M|=\Lambda+1$, so by \eqref{eq:down} it drifts the other way, with $(\Lambda-\frac12)\mathcal E/B$. The other $N+\Lambda$ filled levels drift normally. The sum is
\begin{equation}
\left[\left(\Lambda-\frac12\right)-(N+\Lambda)\right]\frac{\mathcal E}{B}=-\left(N+\frac12\right)\frac{\mathcal E}{B}.
\label{eq:half}
\end{equation}
The cut-off has cancelled. Multiplication by $-e$, by the density $eB/h$ and by 4 gives \eqref{eq:hall}. The values for $N=-2,-1,0,1$ are $-6,-2,2,6$ in units of $e^2/h$.

\paragraph{On whether the symmetric cut-off put the half in by hand.}
Let the positive levels run to $\Lambda'>\Lambda$ instead. By antisymmetry, links between two filled levels cancel, so the sum consists of links from filled to empty levels. The change adds one such link, from $-\Lambda$ to $\Lambda+1$. By \eqref{eq:link} with $st=-1$ its value is
\begin{equation}
-\frac{\mathcal E}{4B}\left(\sqrt{\Lambda+1}-\sqrt\Lambda\right)^2\to0\qquad(\Lambda\to\infty).
\end{equation}
For $\Lambda'<\Lambda$ the extra link runs from $-(\Lambda'+1)$ to $\Lambda'$. It has the opposite sign and the same form with $\Lambda'$ in place of $\Lambda$, so it vanishes as $\Lambda'\to\infty$. The half survives both changes.

\paragraph{On ``electrons and holes share the zero level''.}
Sharing is a statement about the origin of charge. Since $\sigma_zH\sigma_z=-H$, the levels $N$ and $-N$ are partners, and at $\mu=0$ their occupations add to 1. With the symmetric cut-off, $\Lambda+\frac12$ of the $2\Lambda+1$ levels are then filled, and the zero level is half filled. Take this state as neutral. Filling up to level $N$ means $N+\Lambda+1$ filled levels, so the excess electron density is
\begin{equation}
n_e=\frac{4eB}{h}\left[(N+\Lambda+1)-\left(\Lambda+\frac12\right)\right]=\frac{4eB}{h}\left(N+\frac12\right).
\label{eq:density}
\end{equation}
Comparison with \eqref{eq:hall} gives $\sigma_H=en_e/B$. The half in the charge and the half in the current agree, although they were counted separately.

\paragraph{On room temperature.}
Let the electric field be switched on slowly from equilibrium. Each state then keeps its occupation
\begin{equation}
f_N=\frac{1}{e^{(E_N-\mu)/k_BT}+1}.
\end{equation}
Weight the drifts of the cut-off set with these occupations:
\begin{equation}
\sigma_H=\frac{4e^2}{h}\left[\sum_{|N|<\Lambda}f_N-\left(\Lambda-\frac12\right)(f_\Lambda+f_{-\Lambda})\right].
\label{eq:cutT}
\end{equation}
As $\Lambda$ grows, $f_\Lambda+f_{-\Lambda}-1$ falls exponentially in $\sqrt\Lambda$, so its product with $\Lambda$ vanishes. Pairing $n$ with $-n$ leaves
\begin{equation}
\sigma_H=\frac{4e^2}{h}\left[f_0-\frac12+\sum_{n=1}^{\infty}(f_n+f_{-n}-1)\right].
\label{eq:thermal}
\end{equation}
For $T\to0$ and $\mu$ between $E_N$ and $E_{N+1}$ with $N\ge0$, the bracket becomes $\frac12+N$, as it must.

\paragraph{On the word ``plateau''.}
The density at temperature $T$, counted from neutrality as in \eqref{eq:density}, is $4eB/h$ times the same bracket as in \eqref{eq:thermal}. Hence $\sigma_H=en_e/B$ at every temperature: at fixed $B$ the clean model gives a straight line as a function of density. The plateaus derived here are plateaus as a function of $\mu$. Their flatness is measured by the slope
\begin{equation}
k_BT\,\frac{\partial\sigma_H}{\partial\mu}=\frac{4e^2}{h}\sum_{N=-\infty}^{\infty}f_N(1-f_N),
\label{eq:slope}
\end{equation}
which follows from $k_BT\,\partial f_N/\partial\mu=f_N(1-f_N)$.

\paragraph{On the size of the effect at 29 T and 300 K.}
Take a model graphene channel with an assumed Dirac velocity of 1000 km/s. The magnetic length is 4.76 nm, and one level, with its four valley and spin copies, holds 0.0280 electrons per nm$^2$. The first gap is $E_1-E_0=\varepsilon=$ 195 meV and the second is $E_2-E_1=(\sqrt2-1)\varepsilon=$ 80.9 meV, against $k_BT=$ 25.9 meV. With $\mu$ at the centre of each gap, \eqref{eq:thermal} and \eqref{eq:slope} give, in units of $e^2/h$:

\begin{center}
\begin{tabular}{cccc}
$N$ & $\mu$ (meV) & $\sigma_H$ & $k_BT\,\partial\sigma_H/\partial\mu$\\
\hline
0 & 97.7 & 2.004 & 0.179\\
1 & 236 & 6.086 & 1.229
\end{tabular}
\end{center}

The zero-temperature values are 2 and 6. In the first row $f_0+f_1=1$, so the two levels beside the gap cause no deviation. Of the rest, each level $n+1$ above lies closer to $\mu$ than its counterpart $-n$ below, because $\sqrt{n+1}-\frac12<\sqrt n+\frac12$; the deviation is therefore positive. The second plateau has the larger relative deviation and the larger slope. In this model at 300 K, the plateau at $2e^2/h$ is thus the flatter of the two at its centre.